# Debugging a numerical check: Why frozen cores underestimate proton stopping: the L shell of aluminium

```python
"""Proton stopping in aluminium: what a frozen core leaves out.

Result under test (Hartree atomic units, proton charge 1):
  S = n_at * 4 pi / v^2 * Lambda(v)
  Lambda = sum_i occ_i sum_m integral_{|w|/v}^inf dq/q f_mi(q)
  f_mi(q) = 2 w / q^2 |<m|exp(i q.r)|i>|^2   (generalized strength)
For a shell with N electrons, Lambda -> N ln(2 v^2 / I) at high v,
with N ln I = sum f ln|w| over dipole strengths f.
v: proton velocity, q: momentum transfer, w: transition energy,
n_at: atoms per volume, I: mean excitation energy of the shell.
Core: exchange-only local-density atom. Valence: Lindhard electron gas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import roots_jacobi, eval_legendre, spherical_jn
from pyscf import gto, dft

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
PROTON_MASS = const.physical_constants["proton-electron mass ratio"][0]
Z = 13
LATTICE_ANG = 4.05
N_VAL = 3


def proton_kev(v):
    return 0.5 * PROTON_MASS * v**2 * HARTREE_EV / 1000


# ---------- radial grid: Gauss-Lobatto functions on [0, BOX] ----------
BOX, ORDER = 10.0, 260
x = np.concatenate(([-1.0], roots_jacobi(ORDER - 1, 1, 1)[0], [1.0]))
leg = eval_legendre(ORDER, x)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
deriv = leg[:, None] / (leg[None, :] * gap)
np.fill_diagonal(deriv, 0.0)
deriv[0, 0] = -ORDER * (ORDER + 1) / 4
deriv[-1, -1] = ORDER * (ORDER + 1) / 4
deriv *= 2 / BOX
w_all = BOX / (ORDER * (ORDER + 1) * leg**2)
r = (BOX * (x + 1) / 2)[1:-1]
wt = w_all[1:-1]
d_in = deriv[:, 1:-1] / np.sqrt(wt)[None, :]
kinetic = 0.5 * d_in.T @ (w_all[:, None] * d_in)
poisson_inverse = np.linalg.inv(2 * kinetic)


def hamiltonian(l, potential):
    return kinetic + np.diag(potential + l * (l + 1) / (2 * r**2))


def solve_atom(occupations):
    """occupations[l] lists electrons in successive orbitals of that l."""
    charge = sum(sum(o) for o in occupations)
    pot = -(1 + (Z - 1) / (1 + 1.5 * r)**2) / r
    for _ in range(200):
        radial_density = np.zeros_like(r)
        levels = []
        for l, occ in enumerate(occupations):
            e, c = eigh(hamiltonian(l, pot),
                        subset_by_index=[0, len(occ) - 1])
            levels.append(e)
            radial_density += (c**2 @ np.array(occ, float)) / wt
        u0 = poisson_inverse @ (np.sqrt(wt) * radial_density / r)
        hartree = (u0 / np.sqrt(wt) + charge * r / BOX) / r
        density = radial_density / (4 * np.pi * r**2)
        new = -Z / r + hartree - (3 * density / np.pi)**(1 / 3)
        change = np.max(np.abs(r * (new - pot)))
        pot = pot + 0.4 * (new - pot)
        if change < 1e-7:
            return pot, levels
    raise AssertionError("radial atom did not converge")


# Independent check of the radial atom: closed-shell Al3+ in Gaussians
_, ion_levels = solve_atom([[2, 2], [6]])
mol = gto.M(atom="Al 0 0 0", charge=3, basis="unc-cc-pvtz", verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda,"
mf.kernel()
ion_gauss = mf.mo_energy[4]
assert mf.converged
# tolerance: finite Gaussian basis
assert abs(ion_levels[1][0] - ion_gauss) < 0.01

potential, levels = solve_atom([[2, 2, 2], [6, 1]])

# ---------- spherical Bessel functions by downward ratios ----------
L_MAX, N_Q = 80, 300
ln_q = np.linspace(np.log(0.06), np.log(70.0), N_Q)
q = np.exp(ln_q)
step = ln_q[1] - ln_q[0]
near = r < 4.5                      # core orbitals vanish beyond this
arg = r[near][:, None] * q[None, :]
ratios = [None] * (L_MAX + 2)
ratio = np.zeros_like(arg)
for order in range(420, 0, -1):
    ratio = arg / (2 * order + 1 - arg * ratio)
    if order <= L_MAX + 1:
        ratios[order] = ratio
bessel = [np.sin(arg) / arg]
for order in range(1, L_MAX + 2):
    bessel.append(bessel[-1] * ratios[order])
for order in (1, 7, 40):
    ref = spherical_jn(order, arg[::20, ::30])
    assert np.max(np.abs(bessel[order][::20, ::30] - ref)) < 1e-8

# ---------- generalized strengths and Born stopping numbers ----------
v_grid = np.geomspace(0.5, 15.0, 70)
e_s, c_s = eigh(hamiltonian(0, potential))
e_p, c_p = eigh(hamiltonian(1, potential))
orbitals = {"1s": (0, 2, e_s[0], c_s[:, 0]),
            "2s": (0, 2, e_s[1], c_s[:, 1]),
            "2p": (1, 6, e_p[0], c_p[:, 0])}
born_all = {k: np.zeros_like(v_grid) for k in orbitals}
born_empty = {k: np.zeros_like(v_grid) for k in orbitals}
strength_sum = {k: np.zeros(N_Q) for k in orbitals}
dip_sum = dict.fromkeys(orbitals, 0.0)
dip_log = dict.fromkeys(orbitals, 0.0)
to_valence = dict.fromkeys(orbitals, 0.0)

for lf in range(L_MAX + 1):
    e_f, c_f = eigh(hamiltonian(lf, potential))
    hole = np.ones_like(e_f)
    valence_occ = np.zeros_like(e_f)
    if lf == 0:
        hole[:3] = 0
        valence_occ[2] = 1
    if lf == 1:
        hole[0], hole[1] = 0, 5 / 6
        valence_occ[1] = 1 / 6
    for name, (li, occ, e_i, c_i) in orbitals.items():
        omega = e_f - e_i
        if li == 0:
            terms = [(lf, 2 * lf + 1)]
        else:
            terms = [(lf + 1, lf + 1)]
            if lf > 0:
                terms.append((lf - 1, lf))
        square = 0.0
        for order, factor in terms:
            amp = c_f[near].T @ (bessel[order] * c_i[near][:, None])
            square = square + factor * amp**2
        gos = 2 * omega[:, None] / q**2 * square
        strength_sum[name] += gos.sum(axis=0)
        cumulative = cumulative_trapezoid(gos, dx=step, axis=1, initial=0)
        tail = cumulative[:, -1:] - cumulative
        q_low = np.maximum(np.abs(omega), 1e-12)[:, None] / v_grid
        pos = np.clip((np.log(q_low) - ln_q[0]) / step, 0, N_Q - 1)
        left = np.minimum(pos.astype(int), N_Q - 2)
        frac = pos - left
        rows = np.arange(len(e_f))[:, None]
        part = (1 - frac) * tail[rows, left] + frac * tail[rows, left + 1]
        born_all[name] += occ * part.sum(axis=0)
        born_empty[name] += occ * (hole[:, None] * part).sum(axis=0)
        if abs(lf - li) == 1:
            dip = c_f.T @ (r * c_i)
            f = 2 / 3 * omega * max(lf, li) / (2 * li + 1) * dip**2
            dip_sum[name] += f.sum()
            dip_log[name] += (f * np.log(np.abs(omega))).sum()
            to_valence[name] += occ * (f * valence_occ).sum()

sum_error = 0.0
for name in orbitals:
    assert abs(dip_sum[name] - 1) < 2e-3
    err = np.max(np.abs(strength_sum[name][q < 30] - 1))
    sum_error = max(sum_error, err)
assert sum_error < 5e-3             # finite partial waves and grid

I_K = np.exp(dip_log["1s"])
I_L = np.exp((2 * dip_log["2s"] + 6 * dip_log["2p"]) / 8)
L_all = born_all["2s"] + born_all["2p"]
L_empty = born_empty["2s"] + born_empty["2p"]
L_spline = CubicSpline(np.log(v_grid), L_empty)
L_all_spline = CubicSpline(np.log(v_grid), L_all)
K_spline = CubicSpline(np.log(v_grid), born_empty["1s"])

# High-velocity extrapolation of the q integral against the dipole result
fast = v_grid > 7
basis = np.vander(1 / v_grid[fast]**2, 3, increasing=True)
target = L_all[fast] / 8 - np.log(2 * v_grid[fast]**2)
fit = np.linalg.lstsq(basis, target, rcond=None)[0]
I_L_extrapolated = np.exp(-fit[0])
# tolerance: terms beyond 1/v^4 are left out of the extrapolation
assert abs(np.log(I_L_extrapolated / I_L)) < 0.06
gap_bethe = [8 * np.log(2 * v**2 / I_L) - L_all_spline(np.log(v))
             for v in (8.0, 11.0, 15.0)]
assert abs(gap_bethe[0]) > abs(gap_bethe[1]) > abs(gap_bethe[2])

# ---------- valence electron gas ----------
n_atom = 4 / (LATTICE_ANG / BOHR_ANG)**3
k_f = (3 * np.pi**2 * N_VAL * n_atom)**(1 / 3)
w_p = np.sqrt(4 * np.pi * N_VAL * n_atom)


def lindhard(qq, ww):
    z = qq / (2 * k_f)
    u = ww / (qq * k_f)
    a, b = z - u, z + u
    real = 0.5 + ((1 - a**2) * np.log(np.abs((a + 1) / (a - 1)))
                  + (1 - b**2) * np.log(np.abs((b + 1) / (b - 1)))) / (8 * z)
    imag = np.where(b < 1, np.pi * u / 2,
                    np.where(np.abs(a) < 1,
                             np.pi * (1 - a**2) / (8 * z), 0.0))
    return 1 + (real + 1j * imag) / (np.pi * k_f * z**2)


def continuum(qq, top, points):
    """Integral of w Im(-1/eps) over pair excitations below top."""
    node, weight = np.polynomial.legendre.leggauss(points)
    low = np.maximum(0, qq**2 / 2 - qq * k_f)
    width = np.maximum(top - low, 0)
    ww = low[:, None] + width[:, None] * (node + 1) / 2
    loss = (-1 / lindhard(qq[:, None], ww)).imag
    return width / 2 * ((ww * loss) @ weight)


def plasmon(qq):
    edge = qq**2 / 2 + qq * k_f
    low, high = edge * (1 + 1e-9), edge + 2 * w_p
    exists = lindhard(qq, low).real < 0
    for _ in range(60):
        mid = (low + high) / 2
        negative = lindhard(qq, mid).real < 0
        low = np.where(negative, mid, low)
        high = np.where(negative, high, mid)
    return edge, exists, (low + high) / 2


q_gas = np.geomspace(0.005, 35.0, 2000)
edge_gas, has_plasmon, w_plasmon = plasmon(q_gas)
full_at = np.where(has_plasmon, w_plasmon, edge_gas)


def valence_number(v):
    inner = np.ones_like(q_gas)
    partial = q_gas * v < full_at
    qq = q_gas[partial]
    top = np.minimum(qq * v, edge_gas[partial])
    inner[partial] = continuum(qq, top, 80) * 2 / (np.pi * w_p**2)
    return N_VAL * np.trapezoid(inner, np.log(q_gas)) \
        if hasattr(np, "trapezoid") else N_VAL * np.trapz(inner, np.log(q_gas))


# Sum rule of the gas, once with and once without a plasmon
q_test = np.array([0.4, 1.2])
edge_t, exists_t, wpl_t = plasmon(q_test)
assert exists_t[0] and not exists_t[1]
gas_sum = continuum(q_test, edge_t, 600)
dw = 1e-5
slope = (lindhard(q_test[0], wpl_t[0] + dw).real
         - lindhard(q_test[0], wpl_t[0] - dw).real) / (2 * dw)
gas_sum[0] += np.pi * wpl_t[0] / slope
assert np.max(np.abs(gas_sum / (np.pi * w_p**2 / 2) - 1)) < 3e-3
for v in (6.0, 12.0):
    asymptotic = np.log(2 * v**2 / w_p) - 0.6 * k_f**2 / v**2
    assert abs(valence_number(v) / N_VAL - asymptotic) < 0.01


# ---------- shares and onset ----------
def numbers(v):
    return (valence_number(v), float(L_spline(np.log(v))),
            float(K_spline(np.log(v))))


def l_share(v):
    parts = numbers(v)
    return parts[1] / sum(parts)


v_zero = np.sqrt(I_L / 2)
onset = {s: brentq(lambda v: l_share(v) - s, 0.5, 15.0, xtol=1e-4)
         for s in (0.10, 0.25, 0.50)}
below = 0.8 * v_zero
assert L_spline(np.log(v_zero)) > 0 and L_spline(np.log(below)) > 0
assert 8 * np.log(2 * below**2 / I_L) < 0
table_v = [1.0, 1.5, 2.0, 3.0, 4.0, 6.0, 8.0, 10.0, 12.0]
table = []
for v in table_v:
    parts = np.array(numbers(v))
    stop = n_atom * 4 * np.pi / v**2 * parts * HARTREE_EV / BOHR_ANG
    table.append((*stop, 100 * (parts[1] + parts[2]) / parts.sum()))
assert np.all(np.diff([row[3] for row in table]) > 0)
assert all(row[1] > 0 for row in table)

I_total = np.exp((2 * np.log(I_K) + 8 * np.log(I_L)
                  + 3 * np.log(w_p)) / 13)
p2_L = 0.0
for name in ("2s", "2p"):
    li, occ, _, c = orbitals[name]
    p2_L += occ / 8 * 2 * (c @ hamiltonian(li, 0 * r) @ c)

print(f"Lattice parameter: {LATTICE_ANG:.2f} angstrom")
print(f"Al3+ 2p level, radial grid: {ion_levels[1][0]:.4f} hartree")
print(f"Al3+ 2p level, Gaussian basis: {ion_gauss:.4f} hartree")
for name in orbitals:
    print(f"Al atom {name} level: {orbitals[name][2]*HARTREE_EV:.1f} eV")
print(f"Largest sum-rule error, q < 30 a.u.: {sum_error:.1e}")
print(f"Fermi velocity: {k_f:.3f} a.u.")
print(f"Valence plasmon energy: {w_p*HARTREE_EV:.2f} eV")
print(f"K mean excitation energy: {I_K*HARTREE_EV:.0f} eV")
print(f"L mean excitation energy (dipole): {I_L*HARTREE_EV:.1f} eV")
print(f"L mean excitation energy (from q integral): "
      f"{I_L_extrapolated*HARTREE_EV:.1f} eV")
print(f"Combined mean excitation energy: {I_total*HARTREE_EV:.0f} eV")
print(f"Fitted 1/v^2 coefficient per L electron: {fit[1]:.1f} a.u.")
print(f"Mean squared momentum per L electron: {p2_L:.1f} a.u.")
print(f"Dipole strength core -> occupied valence: "
      f"{sum(to_valence.values()):.3f} electrons")
print(f"Zero of L Bethe logarithm: v = {v_zero:.2f} a.u., "
      f"{proton_kev(v_zero):.0f} keV")
print(f"L share of stopping there: {100*l_share(v_zero):.1f} percent")
for s, v in onset.items():
    print(f"L share {100*s:.0f} percent: v = {v:.2f} a.u., "
          f"{proton_kev(v):.0f} keV")
print("Stopping in eV/angstrom; lost = K and L share in percent")
print("v(a.u.)  E(keV)  valence    L      K     lost")
for v, row in zip(table_v, table):
    print(f"{v:6.1f} {proton_kev(v):8.0f} {row[0]:8.3f} {row[1]:7.3f} "
          f"{row[2]:7.4f} {row[3]:6.1f}")
print("L stopping numbers (dimensionless): Bethe logarithm, full Born")
for v in (1.5, 2.0, 3.0, 4.0, 6.0, 12.0):
    print(f"v = {v:4.1f} a.u.: {8*np.log(2*v**2/I_L):7.2f} "
          f"{float(L_spline(np.log(v))):7.2f}")
print(f"Limit of lost share at very high v: {100*10/13:.1f} percent")
print("ALL CHECKS PASSED")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 262, in <module>
    assert abs(valence_number(v) / N_VAL - asymptotic) < 0.01
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault is in the program: for momentum transfers too large for the proton to excite any electron, the energy range has zero width, yet the Lindhard function was still evaluated at its lower edge. There the product (1 - a²) ln|(a+1)/(a-1)| becomes zero times infinity when a rounds to 1, and the resulting NaN spreads to the whole valence stopping number, so the comparison with the asymptotic formula fails. The product is now given its correct limit, zero, at |a| = 1, and a new assertion requires the valence number to be finite. The physics, the tested quantities and all tolerances are unchanged.

Repair:

```diff
@@ -13,5 +13,5 @@
 import numpy as np
 from scipy import constants as const
-from scipy.integrate import cumulative_trapezoid
+from scipy.integrate import cumulative_trapezoid, trapezoid
 from scipy.interpolate import CubicSpline
 from scipy.linalg import eigh
@@ -199,10 +199,17 @@
 
 
+def edge_term(a):
+    """(1 - a^2) ln|(a+1)/(a-1)|, with its limit 0 at |a| = 1."""
+    at_edge = np.abs(a) == 1
+    safe = np.where(at_edge, 0.0, a)
+    value = (1 - safe**2) * np.log(np.abs((safe + 1) / (safe - 1)))
+    return np.where(at_edge, 0.0, value)
+
+
 def lindhard(qq, ww):
     z = qq / (2 * k_f)
     u = ww / (qq * k_f)
     a, b = z - u, z + u
-    real = 0.5 + ((1 - a**2) * np.log(np.abs((a + 1) / (a - 1)))
-                  + (1 - b**2) * np.log(np.abs((b + 1) / (b - 1)))) / (8 * z)
+    real = 0.5 + (edge_term(a) + edge_term(b)) / (8 * z)
     imag = np.where(b < 1, np.pi * u / 2,
                     np.where(np.abs(a) < 1,
@@ -244,6 +251,5 @@
     top = np.minimum(qq * v, edge_gas[partial])
     inner[partial] = continuum(qq, top, 80) * 2 / (np.pi * w_p**2)
-    return N_VAL * np.trapezoid(inner, np.log(q_gas)) \
-        if hasattr(np, "trapezoid") else N_VAL * np.trapz(inner, np.log(q_gas))
+    return N_VAL * trapezoid(inner, np.log(q_gas))
 
 
@@ -260,5 +266,7 @@
 for v in (6.0, 12.0):
     asymptotic = np.log(2 * v**2 / w_p) - 0.6 * k_f**2 / v**2
-    assert abs(valence_number(v) / N_VAL - asymptotic) < 0.01
+    computed = valence_number(v) / N_VAL
+    assert np.isfinite(computed)
+    assert abs(computed - asymptotic) < 0.01
 
 
```

The mended program passes:

```
Lattice parameter: 4.05 angstrom
Al3+ 2p level, radial grid: -3.7542 hartree
Al3+ 2p level, Gaussian basis: -3.7541 hartree
Al atom 1s level: -1498.7 eV
Al atom 2s level: -105.4 eV
Al atom 2p level: -68.1 eV
Largest sum-rule error, q < 30 a.u.: 1.1e-03
Fermi velocity: 0.925 a.u.
Valence plasmon energy: 15.78 eV
K mean excitation energy: 2311 eV
L mean excitation energy (dipole): 165.1 eV
L mean excitation energy (from q integral): 165.2 eV
Combined mean excitation energy: 144 eV
Fitted 1/v^2 coefficient per L electron: -22.6 a.u.
Mean squared momentum per L electron: 20.1 a.u.
Dipole strength core -> occupied valence: 0.128 electrons
Zero of L Bethe logarithm: v = 1.74 a.u., 76 keV
L share of stopping there: 13.5 percent
L share 10 percent: v = 1.49 a.u., 55 keV
L share 25 percent: v = 2.46 a.u., 151 keV
L share 50 percent: v = 5.16 a.u., 666 keV
Stopping in eV/angstrom; lost = K and L share in percent
v(a.u.)  E(keV)  valence    L      K     lost
   1.0       25    8.669   0.685  0.0000    7.3
   1.5       56   13.371   1.516  0.0000   10.2
   2.0      100   10.714   2.283  0.0003   17.6
   3.0      225    6.482   3.159  0.0021   32.8
   4.0      400    4.298   3.255  0.0067   43.1
   6.0      899    2.309   2.636  0.0220   53.5
   8.0     1599    1.457   1.987  0.0376   58.2
  10.0     2498    1.010   1.517  0.0485   60.8
  12.0     3597    0.745   1.189  0.0540   62.5
L stopping numbers (dimensionless): Bethe logarithm, full Born
v =  1.5 a.u.:   -2.39    0.59
v =  2.0 a.u.:    2.21    1.58
v =  3.0 a.u.:    8.70    4.93
v =  4.0 a.u.:   13.30    9.03
v =  6.0 a.u.:   19.79   16.46
v = 12.0 a.u.:   30.88   29.68
Limit of lost share at very high v: 76.9 percent
ALL CHECKS PASSED
```
